\section*{Moment sum rules of the spectral function}

The spectral function $A(\mathbf k,\omega)$ is the distribution of energies at which an electron of momentum $\mathbf k$ can be added to the ground state or removed from it. We derive its norm, mean and variance from commutators, express the variance through the self-energy, and then find the variance and the high-energy tail in the $G_0W_0$ approximation. At each paragraph marked \emph{Predict}, write down an answer before reading on.

\subsection*{Premises and conventions}

We use Hartree atomic units, $\hbar=m=e^2/4\pi\varepsilon_0=1$. Energies $\omega$ are counted from the bottom of the free-electron band.

\begin{enumerate}
\item $N$ electrons with dispersion $\epsilon_k=k^2/2$ fill a three-dimensional periodic box of volume $V$ at density $n=N/V$. They interact through $v_q=4\pi/q^2$. A uniform positive background cancels the term $\mathbf q=0$, which is omitted from every sum over $\mathbf q$. For large $V$, $V^{-1}\sum_{\mathbf q}$ becomes $\int d^3q/(2\pi)^3$.
\item The temperature is zero. The ground state $|0\rangle$, of energy $E_0$, is homogeneous, isotropic and unpolarised, and $\langle\dots\rangle$ denotes an expectation value in it.
\item In Steps 1 to 4, which treat the full interaction, the second moment of $A$ is taken to be finite.
\item In Steps 5 to 7 the self-energy is that of $G_0W_0$: a free propagator times the interaction screened in the random-phase approximation (RPA).
\end{enumerate}

With $\hat N$ the number operator and $s$ the spin label, the Hamiltonian is
\begin{equation}
H=\sum_{\mathbf ps}\epsilon_p c^\dagger_{\mathbf ps}c_{\mathbf ps}
+\frac1{2V}\sum_{\mathbf q}v_q\bigl(\rho_{\mathbf q}\rho_{-\mathbf q}-\hat N\bigr),
\qquad
\rho_{\mathbf q}=\sum_{\mathbf ps}c^\dagger_{\mathbf p+\mathbf q,s}c_{\mathbf ps}.
\end{equation}
An operator written without a spin label has one fixed spin, and $n_{\mathbf k}=\langle c^\dagger_{\mathbf k}c_{\mathbf k}\rangle$ is the occupation per spin. We have $\rho_{\mathbf q}^\dagger=\rho_{-\mathbf q}$, and the fermion anticommutation rules give
\begin{equation}\label{eq:rules}
[c_{\mathbf k},\rho_{\mathbf q}]=c_{\mathbf k-\mathbf q},\qquad
[\rho_{\mathbf q},c^\dagger_{\mathbf k}]=c^\dagger_{\mathbf k+\mathbf q},\qquad
[\rho_{\mathbf q},\rho_{\mathbf q'}]=0 .
\end{equation}

\subsection*{Step 1. Moments as anticommutators}

Let $|m\rangle$ run over the eigenstates with $N+1$ electrons and $|l\rangle$ over those with $N-1$. The spectral function is defined by
\begin{equation}
A(\mathbf k,\omega)=\sum_m|\langle m|c^\dagger_{\mathbf k}|0\rangle|^2\delta(\omega-E_m+E_0)
+\sum_l|\langle l|c_{\mathbf k}|0\rangle|^2\delta(\omega-E_0+E_l),
\end{equation}
and its moments are $M_j=\int\omega^jA\,d\omega$, taken over the whole real axis.

\paragraph{Predict.} Which operation on $c_{\mathbf k}$ multiplies each matrix element by the energy at which it appears in $A$?

\medskip
The commutator with $H$ does so in both sums:
\begin{equation}
\langle0|[c_{\mathbf k},H]|m\rangle=(E_m-E_0)\langle0|c_{\mathbf k}|m\rangle,\qquad
\langle l|[c_{\mathbf k},H]|0\rangle=(E_0-E_l)\langle l|c_{\mathbf k}|0\rangle .
\end{equation}
By completeness, the sum over $m$ gives one ordering of two operators and the sum over $l$ gives the other. Together they form an anticommutator. With no commutator inserted we obtain the first sum rule,
\begin{equation}\label{eq:M0}
M_0=\langle\{c_{\mathbf k},c^\dagger_{\mathbf k}\}\rangle=1 .
\end{equation}
Since $A\ge0$, it is a probability distribution in $\omega$. Inserting the commutator in one factor or in both gives
\begin{equation}\label{eq:M12}
M_1=\langle\{[c_{\mathbf k},H],c^\dagger_{\mathbf k}\}\rangle,\qquad
M_2=\langle\{[c_{\mathbf k},H],[c_{\mathbf k},H]^\dagger\}\rangle .
\end{equation}

\subsection*{Step 2. The mean}

The kinetic term contributes $\epsilon_kc_{\mathbf k}$ to $[c_{\mathbf k},H]$. For the interaction, Eq.~\eqref{eq:rules} gives
\begin{equation}
[c_{\mathbf k},\rho_{\mathbf q}\rho_{-\mathbf q}-\hat N]
=c_{\mathbf k-\mathbf q}\rho_{-\mathbf q}+\rho_{\mathbf q}c_{\mathbf k+\mathbf q}-c_{\mathbf k}
=\rho_{-\mathbf q}c_{\mathbf k-\mathbf q}+\rho_{\mathbf q}c_{\mathbf k+\mathbf q}.
\end{equation}
The last two terms have equal sums over $\mathbf q$, which cancels the factor $1/2$ in $H$:
\begin{equation}\label{eq:J}
[c_{\mathbf k},H]=\epsilon_kc_{\mathbf k}+J_{\mathbf k},\qquad
J_{\mathbf k}=\frac1V\sum_{\mathbf q}v_q\,\rho_{\mathbf q}c_{\mathbf k+\mathbf q}.
\end{equation}

\paragraph{Predict.} $J_{\mathbf k}$ contains three fermion operators. How many survive in $\{J_{\mathbf k},c^\dagger_{\mathbf k}\}$, and which property of the ground state therefore fixes the mean?

\medskip
Two survive, so the occupations fix the mean. Moving $c^\dagger_{\mathbf k}$ through $\rho_{\mathbf q}$ gives
\begin{equation}
\{\rho_{\mathbf q}c_{\mathbf k+\mathbf q},c^\dagger_{\mathbf k}\}
=\rho_{\mathbf q}\{c_{\mathbf k+\mathbf q},c^\dagger_{\mathbf k}\}-c^\dagger_{\mathbf k+\mathbf q}c_{\mathbf k+\mathbf q}.
\end{equation}
The first term on the right vanishes because $\mathbf q\ne0$. The second sum rule follows:
\begin{equation}\label{eq:M1}
M_1=\epsilon_k+\Sigma_\infty(k),\qquad
\Sigma_\infty(k)=-\frac1V\sum_{\mathbf q}v_q\,n_{\mathbf k+\mathbf q}.
\end{equation}
The shift $\Sigma_\infty$ has the form of an exchange energy, evaluated with the occupations of the interacting ground state.

\subsection*{Step 3. The variance}

Equations~\eqref{eq:M12} and \eqref{eq:J} give $M_2=\epsilon_k^2+2\epsilon_k\Sigma_\infty+\langle\{J_{\mathbf k},J^\dagger_{\mathbf k}\}\rangle$. The kinetic energy drops out of the variance:
\begin{equation}
\sigma_k^2\equiv M_2-M_1^2=\langle\{J_{\mathbf k},J^\dagger_{\mathbf k}\}\rangle-\Sigma_\infty^2 .
\end{equation}

\paragraph{Predict.} Suppose that $\rho_{\mathbf q}$ commuted with the single-electron operators. Which correlation function would the anticommutator contain, and would it depend on $\mathbf k$?

\medskip
It would contain $\langle\rho_{\mathbf q}\rho_{-\mathbf q}\rangle$, with no dependence on $\mathbf k$. To find the remaining terms, write $\mathbf a=\mathbf k+\mathbf q$, $\mathbf b=\mathbf k+\mathbf q'$ and $\mathbf d=\mathbf k+\mathbf q+\mathbf q'$. Anticommuting $c_{\mathbf a}$ with $c^\dagger_{\mathbf b}$ and then using Eq.~\eqref{eq:rules} gives
\begin{equation}
\rho_{\mathbf q}c_{\mathbf a}c^\dagger_{\mathbf b}\rho_{-\mathbf q'}
=\delta_{\mathbf q\mathbf q'}\rho_{\mathbf q}\rho_{-\mathbf q}
-(c^\dagger_{\mathbf b}\rho_{\mathbf q}+c^\dagger_{\mathbf d})(\rho_{-\mathbf q'}c_{\mathbf a}+c_{\mathbf d}).
\end{equation}
The opposite ordering is $c^\dagger_{\mathbf b}\rho_{-\mathbf q'}\rho_{\mathbf q}c_{\mathbf a}$. Because the densities commute, it cancels the term with six fermion operators, leaving
\begin{equation}
\{\rho_{\mathbf q}c_{\mathbf a},c^\dagger_{\mathbf b}\rho_{-\mathbf q'}\}
=\delta_{\mathbf q\mathbf q'}\rho_{\mathbf q}\rho_{-\mathbf q}
-c^\dagger_{\mathbf b}\rho_{\mathbf q}c_{\mathbf d}
-c^\dagger_{\mathbf d}\rho_{-\mathbf q'}c_{\mathbf a}
-c^\dagger_{\mathbf d}c_{\mathbf d}.
\end{equation}
The second and third terms are adjoints of each other after $\mathbf q$ and $\mathbf q'$ are interchanged. With the static structure factor $S(q)=\langle\rho_{\mathbf q}\rho_{-\mathbf q}\rangle/N$, the variance is
\begin{equation}\label{eq:full}
\sigma_k^2=\frac nV\sum_{\mathbf q}v_q^2S(q)+D(k),
\end{equation}
where
\begin{equation}
D(k)=-\Sigma_\infty^2-\frac1{V^2}\sum_{\mathbf q\mathbf q'}v_qv_{q'}
\bigl[n_{\mathbf d}+2\,\mathrm{Re}\langle c^\dagger_{\mathbf b}\rho_{\mathbf q}c_{\mathbf d}\rangle\bigr].
\end{equation}
The first term of Eq.~\eqref{eq:full} is the mean square of the potential $V^{-1}\sum_{\mathbf q}v_q\rho_{\mathbf q}$ that density fluctuations produce at a fixed point. Any dependence on $k$ resides in $D$.

\subsection*{Step 4. The variance as the weight of the self-energy}

For complex $z$ with $\mathrm{Im}\,z>0$, define the Green function and, through the Dyson equation, the self-energy:
\begin{equation}\label{eq:dyson}
G(\mathbf k,z)=\int\frac{A(\mathbf k,\omega)}{z-\omega}\,d\omega
=\frac1{z-\epsilon_k-\Sigma(\mathbf k,z)} .
\end{equation}
The retarded functions are the limits $z\to\omega+i0$, and $A=-\mathrm{Im}\,G/\pi$ there.

\paragraph{Predict.} Expand $G$ for large $z$. Which moments fix the constant term of $\Sigma$, and which fix its $1/z$ term?

\medskip
Insert the identity
\begin{equation}
\frac1{z-\omega}=\frac1z+\frac\omega{z^2}+\frac{\omega^2}{z^3}+\frac{\omega^2}{z^3}\,\frac\omega{z-\omega}
\end{equation}
and let $z\to i\infty$ along the imaginary axis. There $|\omega/(z-\omega)|$ is at most 1 and tends to zero. Since $M_2$ is finite, dominated convergence gives $G=1/z+M_1/z^2+M_2/z^3+o(z^{-3})$. The reciprocal is $1/G=z-M_1-(M_2-M_1^2)/z+o(1/z)$, so
\begin{equation}\label{eq:large}
\Sigma(\mathbf k,z)=\Sigma_\infty(k)+\frac{\sigma_k^2}z+o(1/z).
\end{equation}
The mean fixes the constant term and the variance fixes the $1/z$ term.

To turn the second statement into an integral we need the sign of $\mathrm{Im}\,\Sigma$. The Cauchy--Schwarz inequality and $M_0=1$ give
\begin{equation}
|G|^2\le\int\frac{A\,d\omega}{|z-\omega|^2}=-\frac{\mathrm{Im}\,G}{\mathrm{Im}\,z}.
\end{equation}
Hence $\mathrm{Im}(1/G)\ge\mathrm{Im}\,z$ and $\mathrm{Im}\,\Sigma\le0$. The function $\Sigma-\Sigma_\infty$ is thus analytic in the upper half plane, has a non-positive imaginary part there, and is $O(1/z)$ along the imaginary axis. These are the conditions of Nevanlinna's representation theorem, which gives
\begin{equation}\label{eq:rep}
\Sigma(\mathbf k,z)=\Sigma_\infty(k)+\int\frac{\Gamma(\mathbf k,\omega)}{z-\omega}\,d\omega,
\qquad
\Gamma=\frac1\pi|\mathrm{Im}\,\Sigma(\mathbf k,\omega+i0)|,
\end{equation}
with a finite total weight. Comparing its $1/z$ term with Eq.~\eqref{eq:large} yields the third sum rule,
\begin{equation}\label{eq:var}
\sigma_k^2=\frac1\pi\int|\mathrm{Im}\,\Sigma(\mathbf k,\omega+i0)|\,d\omega .
\end{equation}

The argument can be reversed. Any self-energy of the form \eqref{eq:rep}, with real $\Sigma_\infty$ and non-negative $\Gamma$ of finite weight, produces a $G$ with $\mathrm{Im}\,G<0$ and an expansion through $z^{-3}$. By the Hamburger--Nevanlinna theorem, its spectral function has norm 1, mean $\epsilon_k+\Sigma_\infty$ and variance $\int\Gamma\,d\omega$. We may therefore apply Eq.~\eqref{eq:var} to an approximate self-energy of this form.

\subsection*{Step 5. The $G_0W_0$ self-energy}

Let $f_{\mathbf p}$ be 1 inside the Fermi sphere of radius $k_F=(3\pi^2n)^{1/3}$ and 0 outside, and let $\Delta=\epsilon_{\mathbf p+\mathbf q}-\epsilon_{\mathbf p}$. The free and RPA density responses are
\begin{equation}\label{eq:chi}
\chi_0(q,z)=\frac1V\sum_{\mathbf ps}f_{\mathbf p}(1-f_{\mathbf p+\mathbf q})\frac{2\Delta}{z^2-\Delta^2},
\qquad
\chi=\frac{\chi_0}{1-v_q\chi_0}.
\end{equation}
Every contributing $\Delta$ is positive, so $\chi_0$ is non-real for non-real $z^2$ and negative for negative $z^2$. Thus $\chi$ has no poles off the real axis. Its imaginary part has the sign of $\mathrm{Im}\,\chi_0$, and it has the representation
\begin{equation}\label{eq:spec}
\chi(q,z)=n\int_0^\infty S(q,\nu)\frac{2\nu}{z^2-\nu^2}\,d\nu,\qquad
S(q)=\int_0^\infty S(q,\nu)\,d\nu,
\end{equation}
with $S(q,\nu)\ge0$. From here on $S$ denotes this RPA structure factor, and $S_0$ the one obtained from $\chi_0$.

In terms of time-ordered functions, with $W=v_q+v_q^2\chi$, the approximation reads
\begin{equation}
\Sigma(\mathbf k,\omega)=\frac iV\sum_{\mathbf q}\int\frac{d\omega'}{2\pi}\,
e^{i\omega'0^+}G_0(\mathbf k+\mathbf q,\omega+\omega')\,W(q,\omega').
\end{equation}
Here $G_0(\mathbf p,\omega)=1/(\omega-\epsilon_p\pm i0)$, with the upper sign for empty states. For the bare part $v_q$, closing the contour in the upper half plane picks out the filled states and gives Eq.~\eqref{eq:M1} with $f$ in place of the interacting occupations. Integrating over angles and then over the radius gives, with $\kappa=k/k_F$,
\begin{equation}\label{eq:x}
\Sigma^0_\infty(k)=-\frac1{\pi k}\int_0^{k_F}p\ln\left|\frac{k+p}{k-p}\right|dp
=-\frac{k_F}\pi\left[1+\frac{1-\kappa^2}{2\kappa}\ln\left|\frac{1+\kappa}{1-\kappa}\right|\right].
\end{equation}
Its limits are $-2k_F/\pi$ at $k=0$ and $-k_F/\pi$ at $k=k_F$.

In the part $v_q^2\chi$, a mode of energy $\nu$ enters through $1/(\omega'-\nu+i0)-1/(\omega'+\nu-i0)$. Close the contour on the side away from the pole of $G_0$. An empty state then gives $1/(\omega-\epsilon_{\mathbf k+\mathbf q}-\nu)$, and a filled state gives $1/(\omega-\epsilon_{\mathbf k+\mathbf q}+\nu)$. The retarded self-energy with these poles has the form \eqref{eq:rep}, with
\begin{equation}\label{eq:Gamma}
\begin{split}
\Gamma(\mathbf k,\omega)=\frac nV\sum_{\mathbf q}v_q^2\int_0^\infty d\nu\,S(q,\nu)
\bigl[&(1-f_{\mathbf k+\mathbf q})\,\delta(\omega-\epsilon_{\mathbf k+\mathbf q}-\nu)\\
&+f_{\mathbf k+\mathbf q}\,\delta(\omega-\epsilon_{\mathbf k+\mathbf q}+\nu)\bigr].
\end{split}
\end{equation}

\paragraph{Predict.} Both terms depend on $\mathbf k$. What is left of that dependence after integration over $\omega$?

\medskip
Nothing is left. Each delta function integrates to 1, the factors $1-f$ and $f$ add to 1, and the integral over $\nu$ gives $S(q)$:
\begin{equation}\label{eq:gw}
\sigma^2=\frac nV\sum_{\mathbf q}v_q^2S(q)=8n\int_0^\infty\frac{S(q)}{q^2}\,dq .
\end{equation}
The last form uses $4\pi q^2v_q^2/(2\pi)^3=8/q^2$. The $G_0W_0$ variance is independent of $k$. It is the first term of Eq.~\eqref{eq:full} evaluated with the RPA structure factor, with no counterpart of $D(k)$.

\subsection*{Step 6. Convergence of the variance}

The free structure factor $S_0$ is the fraction of the Fermi sphere lying outside a copy shifted by $\mathbf q$. With $x=q/2k_F$, it equals $3x/2-x^3/2$ for $x<1$ and 1 for $x\ge1$.

\paragraph{Predict.} Does Eq.~\eqref{eq:gw} converge with $S_0$ in place of $S$? If it does not, which end of the integral must screening change?

\medskip
With $S_0$ the integrand behaves as $1/q$ at small $q$, and the integral diverges logarithmically. To see what screening does, set $z=iu$ in Eq.~\eqref{eq:spec} and use $\int_0^\infty2\nu\,du/(u^2+\nu^2)=\pi$:
\begin{equation}\label{eq:Su}
S(q)=-\frac1{\pi n}\int_0^\infty\chi(q,iu)\,du .
\end{equation}
In Eq.~\eqref{eq:chi} the terms containing $f_{\mathbf p}f_{\mathbf p+\mathbf q}$ cancel in pairs, because $\mathbf p\to-\mathbf p-\mathbf q$ reverses the sign of $\Delta$. The same cancellation, with $\Delta=\mathbf p\cdot\mathbf q+q^2/2$, gives the $f$-sum rule
\begin{equation}\label{eq:fsum}
\frac1V\sum_{\mathbf ps}f_{\mathbf p}(1-f_{\mathbf p+\mathbf q})\,2\Delta=nq^2 .
\end{equation}
It follows that $0<-\chi_0(q,iu)\le nq^2/u^2$. Since $-1/\chi=-1/\chi_0+v_q$, we obtain both $-\chi\le-\chi_0$ and $-\chi\le nq^2/(u^2+\omega_p^2)$, where $\omega_p^2=4\pi n$. Equation~\eqref{eq:Su} turns these inequalities into
\begin{equation}\label{eq:bounds}
S(q)\le S_0(q)\le1,\qquad S(q)\le\frac{q^2}{2\omega_p}.
\end{equation}
Use the second bound below $q=\sqrt{2\omega_p}$ and the first above it. The two ranges contribute equally, and
\begin{equation}\label{eq:max}
\sigma^2\le\frac{16n}{\sqrt{2\omega_p}} .
\end{equation}
The weight of $\Gamma$ is finite, as the reversed argument of Step 4 requires.

For an explicit formula, put $y=u/(qk_F)$ and slice the Fermi sphere perpendicular to $\mathbf q$. The slice at height $tk_F$ has area $\pi k_F^2(1-t^2)$ and $\Delta=qk_F(t+x)$. Then $\chi_0=-(k_F/\pi^2)\,g(x,y)$, with
\begin{equation}\label{eq:g}
\begin{split}
g&=\frac1{4x}\int_{-1}^1\frac{(1-t^2)(t+x)}{(t+x)^2+y^2}\,dt\\
&=\frac12+\frac{1-x^2+y^2}{8x}\ln\frac{(1+x)^2+y^2}{(1-x)^2+y^2}
-\frac y2\left[\arctan\frac{1+x}y+\arctan\frac{1-x}y\right].
\end{split}
\end{equation}
With $\lambda=1/(\pi k_F)$ we have $v_q\chi_0=-\lambda g/x^2$, and Eqs.~\eqref{eq:Su} and \eqref{eq:gw} become
\begin{equation}\label{eq:work}
S=\frac{6x}\pi\int_0^\infty\frac{g\,dy}{1+\lambda g/x^2},\qquad
\sigma^2=\frac{4k_F^2}{3\pi^2}K,\qquad
K=\int_0^\infty\frac S{x^2}\,dx .
\end{equation}

\subsection*{Step 7. The tail and the third moment}

\paragraph{Predict.} At large $\omega$, two electrons leave with nearly opposite momenta of size $q$ and share the energy. Find $q(\omega)$, and count the powers of $\omega$ in $q^2v_q^2\,dq/d\omega$.

\medskip
The count gives $q\simeq\sqrt\omega$ and $\omega^{-3/2}$. To confirm it, we first locate the modes. The particle--hole energies end at $\nu_+=qk_F+q^2/2$. For real $\nu>\nu_+$, Eq.~\eqref{eq:fsum} gives $v_q\chi_0\le\omega_p^2/(\nu^2-\nu_+^2)$. A zero of $1-v_q\chi_0$, the plasmon, therefore cannot lie above $\sqrt{\nu_+^2+\omega_p^2}$, and bounded $q$ implies bounded $\nu$.

In the second term of Eq.~\eqref{eq:Gamma}, the factor $f_{\mathbf k+\mathbf q}$ restricts $q$ to at most $k+k_F$, so that term occupies a bounded range of $\omega$. The first term lies at positive $\omega$, and in it $\omega\to\infty$ at fixed $k$ forces $q\to\infty$. The integral over $t$ in Eq.~\eqref{eq:g} stays bounded when continued to real frequencies, because $1-t^2$ vanishes at the end points. Hence $v_q\chi_0=O(q^{-3})$. At large $q$ there is thus no plasmon, and $S(q,\nu)=S_0(q,\nu)/|1-v_q\chi_0|^2$ may be replaced by $S_0(q,\nu)$ to leading order.

The factors $1-f$ equal 1 at large $q$. With $\mathbf P=\mathbf k+\mathbf p$, we obtain
\begin{equation}
\Gamma\simeq\frac1V\sum_{\mathbf ps}f_{\mathbf p}\int\frac{d^3q}{(2\pi)^3}\,
\frac{16\pi^2}{q^4}\,\delta(\omega-\epsilon_k-q^2-\mathbf q\cdot\mathbf P).
\end{equation}
Substitute $\mathbf q=\mathbf Q-\mathbf P/2$. The delta function fixes $Q^2=\omega-\epsilon_k+P^2/4$ and has the integral $2\pi Q$ over $\mathbf Q$. The average of $q^{-4}$ over the directions of $\mathbf Q$ is
\begin{equation}
\frac12\int_{-1}^1\frac{d\mu}{(Q^2+P^2/4-QP\mu)^2}=\frac1{(Q^2-P^2/4)^2}=\frac1{(\omega-\epsilon_k)^2}.
\end{equation}
Since $P$ is bounded, $Q/\sqrt\omega\to1$, and
\begin{equation}\label{eq:tail}
\frac1\pi|\mathrm{Im}\,\Sigma|=\Gamma\simeq\frac4V\sum_{\mathbf ps}\frac{f_{\mathbf p}\,Q}{(\omega-\epsilon_k)^2}
\simeq\frac{4n}{\omega^{3/2}}\qquad(\omega\to+\infty).
\end{equation}

\paragraph{Predict.} What power of $\omega$ does this give for $A$, and which is the first moment to diverge?

\medskip
The imaginary part of Eq.~\eqref{eq:dyson} gives
\begin{equation}
A=\frac\Gamma{(\omega-\epsilon_k-\mathrm{Re}\,\Sigma)^2+\pi^2\Gamma^2}\simeq\frac{4n}{\omega^{7/2}} .
\end{equation}
Here $\mathrm{Re}\,\Sigma$ tends to $\Sigma^0_\infty$, because $\Gamma$ is integrable and its tail is smooth and decaying. The second-moment integrand falls as $4n\omega^{-3/2}$, so the part above a large cutoff $\Omega$ is $8n/\sqrt\Omega$ to leading order. The third-moment integrand falls as $4n\omega^{-1/2}$, so
\begin{equation}
\int_{-\infty}^\Omega\omega^3A\,d\omega\simeq8n\sqrt\Omega\;\to\;\infty .
\end{equation}
Negative energies cannot cancel this growth. For sufficiently negative $\omega$, $\Gamma$ vanishes and $\omega-\epsilon_k-\Sigma$ has no zero, so $A$ vanishes there.

The sum rules \eqref{eq:M0}, \eqref{eq:M1} and \eqref{eq:var} hold under premises 1 to 3. The $k$-independent variance \eqref{eq:gw}, the tail \eqref{eq:tail} and the divergence of the third moment hold under premises 1, 2 and 4.

\subsection*{Numerical illustration}

As a model of a wiring metal such as aluminium, take the electron gas with the assumed density parameter $r_s=2$, defined by $n=3/(4\pi r_s^3)$. The numbers below belong to this model and are not measured properties of aluminium. The density is 201~nm$^{-3}$, the Fermi energy is $\epsilon_F=k_F^2/2=12.5$~eV, the plasma energy is $\omega_p=16.7$~eV, and $\lambda=0.332$.

\paragraph{Predict.} Use Eq.~\eqref{eq:max} to bound $\sigma$. Does the bound allow a standard deviation larger than the Fermi energy?

\medskip
It does, since the bound is 17.9~eV. Numerical integration over $y$ in Eq.~\eqref{eq:work} gives the following RPA values, each of which obeys both bounds of Eq.~\eqref{eq:bounds}.

\begin{center}
\begin{tabular}{cccc}
$q/2k_F$ & $S$ (RPA) & $S_0$ & $q^2/2\omega_p$\\ \hline
$1/4$ & 0.165 & 0.367 & 0.188\\
$1/2$ & 0.497 & 0.688 & 0.752\\
$3/4$ & 0.791 & 0.914 & 1.692\\
$1$ & 0.943 & 1 & 3.007\\
$3/2$ & 0.989 & 1 & 6.766
\end{tabular}
\end{center}

The remaining integral over all $x$ gives $K=3.00$, and therefore
\begin{equation}
\sigma^2=0.373\ \text{hartree}^2,\qquad \sigma=16.6\ \text{eV}.
\end{equation}
By Eq.~\eqref{eq:x}, the mean of the $G_0W_0$ spectral function moves from $-16.6$~eV at $k=0$ to $4.22$~eV at $k=k_F$. Its standard deviation is 1.33 times the Fermi energy at both momenta and at every other. The integral of the leading tail term above $\Omega$, namely $8n/\sqrt\Omega$, equals one tenth of the variance at $\Omega=(80n/\sigma^2)^2=41.0$ hartree, which is 89 times the Fermi energy.